# Jones-Wenzl projectors, loop value and theta net at loop value −2: verification in Python

```python
# Temperley-Lieb / binor calculus at loop value d = -2.
# Under test: Jones-Wenzl recursion f_{n+1} = F + n/(n+1) F e_n F, F = f_n (x) 1;
# closure Delta_n = (-1)^n (n+1), n = 2j;
# theta(a,b,c) = (-1)^(m+n+p) (m+n+p+1)! m! n! p!/(a! b! c!), a=m+p, b=m+n, c=n+p.
# A diagram on n strands is a tuple of partners: top points 0..n-1, bottom n..2n-1.
# An algebra element is a dict diagram -> Fraction. e_i joins strands i, i+1 (from 1).
# Spinor evaluation: cup = eps, cap = -eps. Example: H = J S_A.S_B, S_A=3/2, S_B=1.
from fractions import Fraction as Fr
from itertools import permutations, product
from math import factorial as fa, comb
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import expm
from sympy.physics.wigner import wigner_3j

D = Fr(-2)

def matchings(pts):
    if not pts:
        yield []
        return
    for k in range(1, len(pts), 2):
        for inner in matchings(pts[1:k]):
            for outer in matchings(pts[k + 1:]):
                yield [(pts[0], pts[k])] + inner + outer

def from_pairs(pairs, npts):
    r = [0] * npts
    for u, v in pairs:
        r[u], r[v] = v, u
    return tuple(r)

def planar(n):
    circle = list(range(n)) + list(range(2 * n - 1, n - 1, -1))
    return [from_pairs(q, 2 * n) for q in matchings(circle)]

def ident(n):
    return from_pairs([(i, n + i) for i in range(n)], 2 * n)

def gen(i, n):
    q = [(k, n + k) for k in range(n) if k not in (i - 1, i)]
    return from_pairs(q + [(i - 1, i), (n + i - 1, n + i)], 2 * n)

def compose(x, y):
    n = len(x) // 2
    res, seen = [-1] * (2 * n), [False] * n
    for s in range(2 * n):
        if res[s] >= 0:
            continue
        upper = s < n
        p = x[s] if upper else y[s]
        while not ((upper and p < n) or (not upper and p >= n)):
            if upper:
                seen[p - n] = True
                p, upper = y[p - n], False
            else:
                seen[p] = True
                p, upper = x[p + n], True
        res[s], res[p] = p, s
    loops = 0
    for k in range(n):
        if not seen[k]:
            loops += 1
            p = k
            while not seen[p]:
                q = y[p]
                seen[p] = seen[q] = True
                p = x[q + n] - n
    return tuple(res), loops

def mul(X, Y, d=D):
    out = {}
    for x, cx in X.items():
        for y, cy in Y.items():
            z, l = compose(x, y)
            out[z] = out.get(z, 0) + cx * cy * d ** l
    return {k: v for k, v in out.items() if v != 0}

def lin(X, a, Y, b):
    out = {k: a * v for k, v in X.items()}
    for k, v in Y.items():
        out[k] = out.get(k, 0) + b * v
    return {k: v for k, v in out.items() if v != 0}

def extend(X, n, k=1):
    mp = lambda p: p if p < n else p + k
    return {from_pairs([(mp(u), mp(x[u])) for u in range(2 * n)]
                       + [(n + j, 2 * n + k + j) for j in range(k)], 2 * (n + k)): c
            for x, c in X.items()}

def count_loops(x, closure):
    seen, loops = [False] * len(x), 0
    for s in range(len(x)):
        if not seen[s]:
            loops += 1
            p = s
            while not seen[p]:
                q = x[p]
                seen[p] = seen[q] = True
                p = closure[q]
    return loops

def close(X, n, d=D):
    return sum(c * d ** count_loops(x, ident(n)) for x, c in X.items())

def E(i, n):
    return {gen(i, n): Fr(1)}

def step(fn, n, mu, d=D):
    F = extend(fn, n)
    return lin(F, 1, mul(mul(F, E(n, n + 1), d), F, d), -mu)

# recursion against the defining conditions, loop value by loop counting
NMAX = 6
f = [{(): Fr(1)}, {ident(1): Fr(1)}]
for n in range(1, NMAX):
    f.append(step(f[n], n, Fr(-n, n + 1)))
delta = [close(f[n], n) for n in range(NMAX + 1)]
for n in range(NMAX + 1):
    assert delta[n] == (-1) ** n * (n + 1)
    assert f[n][ident(n)] == 1
    for i in range(1, n):
        assert mul(E(i, n), f[n]) == {} and mul(f[n], E(i, n)) == {}
    if n <= 5:
        assert mul(f[n], f[n]) == f[n]
        for k in range(n):
            assert mul(f[n], extend(f[k], k, n - k)) == f[n]
assert mul(E(2, 3), step(f[2], 2, Fr(2, 3))) != {}      # wrong sign must fail
for n in range(1, NMAX):
    lhs = mul(mul(E(n, n + 1), extend(f[n], n)), E(n, n + 1))
    rhs = mul(extend(f[n - 1], n - 1, 2), E(n, n + 1))
    assert lin(lhs, 1, rhs, -delta[n] / delta[n - 1]) == {}
for n in range(2, NMAX + 1):                             # uniqueness via null space
    basis = planar(n)
    assert len(basis) == comb(2 * n, n) // (n + 1)
    idx = {x: k for k, x in enumerate(basis)}
    blocks = []
    for i in range(1, n):
        for left in (True, False):
            M = np.zeros((len(basis), len(basis)))
            for x in basis:
                z, l = compose(gen(i, n), x) if left else compose(x, gen(i, n))
                M[idx[z], idx[x]] += (-2.0) ** l
            blocks.append(M)
    _, sv, vt = np.linalg.svd(np.vstack(blocks), full_matrices=False)
    assert np.sum(sv < 1e-9) == 1
    vec = vt[-1] / vt[-1][idx[ident(n)]]
    assert max(abs(vec[idx[x]] - float(f[n].get(x, 0))) for x in basis) < 1e-10
d2 = Fr(5, 2)                                            # another loop value
g, dl = [{(): Fr(1)}, {ident(1): Fr(1)}], [Fr(1), d2]
for n in range(1, 5):
    g.append(step(g[n], n, dl[n - 1] / dl[n], d2))
    dl.append(close(g[n + 1], n + 1, d2))
    assert dl[n + 1] == d2 * dl[n] - dl[n - 1]
    assert all(mul(E(i, n + 1), g[n + 1], d2) == {} for i in range(1, n + 1))

# Penrose signed sum of binor crossings X_i = -(1 + e_i)
def cross(i, n):
    return {ident(n): Fr(-1), gen(i, n): Fr(-1)}
assert mul(cross(1, 2), cross(1, 2)) == {ident(2): 1}
assert mul(mul(cross(1, 3), cross(2, 3)), cross(1, 3)) == \
    mul(mul(cross(2, 3), cross(1, 3)), cross(2, 3))
for n in range(2, 5):
    total = {}
    for perm in permutations(range(n)):
        w, word, sign = list(perm), {ident(n): Fr(1)}, 1
        for _ in range(n):
            for i in range(n - 1):
                if w[i] > w[i + 1]:
                    w[i], w[i + 1] = w[i + 1], w[i]
                    word, sign = mul(word, cross(i + 1, n)), -sign
        total = lin(total, 1, word, Fr(sign, fa(n)))
    assert total == f[n]

# spinor evaluation
eps = np.array([[0.0, 1.0], [-1.0, 0.0]])

def pairing_tensor(pairs, mats):
    t, order = np.array(1.0), []
    for (u, v), M in zip(pairs, mats):
        t = np.multiply.outer(t, M)
        order += [u, v]
    return t.transpose(tuple(int(k) for k in np.argsort(order)))

def rho(x):
    n = len(x) // 2
    q = [(u, x[u]) for u in range(2 * n) if u < x[u]]
    mats = [eps if v < n else (-eps if u >= n else np.eye(2)) for u, v in q]
    return pairing_tensor(q, mats).reshape(2 ** n, 2 ** n)

def spin_matrices(two_s):
    s = two_s / 2
    mz = s - np.arange(two_s + 1)
    up = np.diag(np.sqrt(s * (s + 1) - mz[1:] * (mz[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(mz)]

def spin_sum(n, sites):
    return [sum(np.kron(np.kron(np.eye(2 ** k), s), np.eye(2 ** (n - k - 1)))
                for k in sites) for s in spin_matrices(1)]

proj = [np.eye(1)]
for n in range(1, NMAX + 1):
    w, v = np.linalg.eigh(sum(s @ s for s in spin_sum(n, range(n))).real)
    top = v[:, abs(w - n / 2 * (n / 2 + 1)) < 1e-8]
    proj.append(top @ top.T)
assert np.allclose(np.eye(4) + rho(gen(1, 2)), np.eye(4)[[0, 2, 1, 3]])
for x, y in product(planar(4), repeat=2):
    z, l = compose(x, y)
    assert np.allclose(rho(x) @ rho(y), (-2.0) ** l * rho(z))
for n in range(1, 6):
    assert np.allclose(sum(float(c) * rho(x) for x, c in f[n].items()), proj[n], atol=1e-10)
    for x in planar(n):
        assert abs((-1) ** n * np.trace(rho(x)) - (-2) ** count_loops(x, ident(n))) < 1e-10

# theta net: planar loop count, tensor contraction, factorial formula
def mnp(a, b, c):
    return (a + b - c) // 2, (b + c - a) // 2, (a + c - b) // 2

def admissible(a, b, c):
    return min(a, b, c) >= 0 and (a + b + c) % 2 == 0 and min(mnp(a, b, c)) >= 0

def vertex(a, b, c):
    m, n, p = mnp(a, b, c)
    return ([(a - 1 - k, a + k) for k in range(m)]
            + [(a + b - 1 - k, a + b + k) for k in range(n)]
            + [(k, a + b + c - 1 - k) for k in range(p)])

def theta_formula(a, b, c):
    m, n, p = mnp(a, b, c)
    return Fr((-1) ** (m + n + p) * fa(m + n + p + 1) * fa(m) * fa(n) * fa(p),
              fa(a) * fa(b) * fa(c))

def theta_planar(a, b, c):
    N = a + b + c
    v = from_pairs(vertex(a, b, c), N)
    closure = v + tuple(N + k for k in v)
    parts, off = [], 0
    for n in (a, b, c):
        mp = lambda p: off + p if p < n else N + off + p - n
        parts.append([(tuple(map(mp, x[:n])), tuple(map(mp, x[n:])), co)
                      for x, co in f[n].items()])
        off += n
    return sum(A[2] * B[2] * C[2]
               * D ** count_loops(A[0] + B[0] + C[0] + A[1] + B[1] + C[1], closure)
               for A, B, C in product(*parts))

def raw_vertex(a, b, c, M):
    q = vertex(a, b, c)
    return pairing_tensor(q, [M] * len(q)).reshape(2 ** a, 2 ** b, 2 ** c)

def projected(a, b, c):
    return np.einsum('ai,bj,ck,ijk->abc', proj[a], proj[b], proj[c],
                     raw_vertex(a, b, c, eps), optimize=True)

triples = [t for t in product(range(5), repeat=3) if admissible(*t)]
triples += [(3, 2, 5), (5, 4, 3), (3, 3, 6), (5, 5, 0), (5, 5, 2)]
theta = {t: theta_planar(*t) for t in triples}
for t in triples:
    assert theta[t] == theta_formula(*t)
assert theta[(5, 5, 0)] == delta[5] and theta[(3, 3, 6)] == delta[6]
ntensor = 0
for a, b, c in product(range(7), repeat=3):
    if not admissible(a, b, c) or a + b + c > 14:
        continue
    T = projected(a, b, c)
    th = float(theta_formula(a, b, c))
    assert abs(np.sum(raw_vertex(a, b, c, -eps) * T) - th) < 1e-9
    ntensor += 1
    if a and b:                                          # cap on the a-b junction
        capped = np.einsum('iajbk,aj->ibk',
                           T.reshape(2 ** (a - 1), 2, 2, 2 ** (b - 1), 2 ** c), -eps)
        if admissible(a - 1, b - 1, c):
            lam = th / float(theta_formula(a - 1, b - 1, c))
            assert np.allclose(capped, lam * projected(a - 1, b - 1, c), atol=1e-10)
        else:
            assert np.allclose(capped, 0, atol=1e-10)

# polynomial steps
xs = sp.symbols('x1 x2 y1 y2 z1 z2')
x1, x2, y1, y2, z1, z2 = xs
bxy, byz, bxz = (sp.Poly(q, *xs) for q in
                 (x1 * y2 - x2 * y1, y1 * z2 - y2 * z1, x1 * z2 - x2 * z1))
omega = lambda P: P.diff(x1).diff(y2) - P.diff(x2).diff(y1)

def fischer(P, Q):
    q = Q.as_dict()
    return sum(co * q.get(k, 0) * sp.prod([fa(e) for e in k]) for k, co in P.as_dict().items())

u = sp.Poly(3 * x1 * y1 + x2**2 * z1 - 2 * x1 * y2 + 5, *xs)
w = sp.Poly(x1**2 * y1 * y2 + 7 * x2**3 * y1 * z1 + x1 * x2 * y1 * y2 + 4 * x1 * y2, *xs)
assert fischer(bxy * u, w) == fischer(u, omega(w)) != 0
for m, n, p in product(range(3), repeat=3):
    rest = byz ** n * bxz ** p
    P = bxy ** m * rest
    assert (omega(P) - m * (m + n + p + 1) * bxy ** max(m - 1, 0) * rest).is_zero
    norm = fischer(P, P)
    assert norm == fa(m) * fa(n) * fa(p) * fa(m + n + p + 1)
    a, b, c = m + p, m + n, n + p
    ref = fa(a) * fa(b) * fa(c) * np.sum(projected(a, b, c) ** 2)
    assert abs(ref / float(norm) - 1) < 1e-10

# normalised vertex against Wigner 3j symbols
def dicke(n):
    return np.array([[(bin(s).count('1') == k) / np.sqrt(comb(n, k))
                      for s in range(2 ** n)] for k in range(n + 1)])
for a, b, c in [(1, 1, 2), (2, 2, 2), (3, 2, 3), (4, 3, 3), (3, 2, 1)]:
    t = np.einsum('ai,bj,ck,ijk->abc', dicke(a), dicke(b), dicke(c), projected(a, b, c),
                  optimize=True) / np.sqrt(abs(float(theta[(a, b, c)])))
    R = sp.Rational
    wj = np.array([float(wigner_3j(R(a, 2), R(b, 2), R(c, 2),
                                   R(a, 2) - i, R(b, 2) - j, R(c, 2) - k))
                   for i, j, k in np.ndindex(t.shape)]).reshape(t.shape)
    assert min(abs(t - wj).max(), abs(t + wj).max()) < 1e-10

print("loop value d =", D, "(all diagram values dimensionless)")
for n in range(1, NMAX + 1):
    print(f"n={n}: diagrams {len(f[n])}, Delta_n = {delta[n]}, "
          f"Delta_(n-1)/Delta_n = {delta[n-1]/delta[n]}")
print("f_2 coefficient of e1:", f[2][gen(1, 2)])
e12, e21 = compose(gen(1, 3), gen(2, 3))[0], compose(gen(2, 3), gen(1, 3))[0]
print("f_3 coefficients e1, e2, e1e2, e2e1:",
      f[3][gen(1, 3)], f[3][gen(2, 3)], f[3][e12], f[3][e21])
for t in [(1, 1, 0), (1, 1, 2), (2, 2, 2), (4, 4, 4), (5, 4, 3)]:
    print(f"theta{t}, (m,n,p)={mnp(*t)}: {theta[t]}")
print("theta nets checked: planar", len(triples), ", tensor", ntensor)

# worked example
a, b, J, temp = 3, 2, 0.010, 300.0
kT = constants.k * temp / constants.e
cm = constants.physical_constants['electron volt-inverse meter relationship'][0] / 100
PP = np.kron(proj[a], proj[b])
dot = sum(s @ t for s, t in zip(spin_sum(5, range(3)), spin_sum(5, range(3, 5)))).real
assert np.allclose(PP @ dot @ PP,
                   a * b * PP @ (np.eye(32) / 4 + rho(gen(a, 5)) / 2) @ PP, atol=1e-10)
H = J * sum(np.kron(s, t) for s, t in zip(spin_matrices(a), spin_matrices(b))).real
print(f"example: a={a}, b={b}, J = {J:.3f} eV, T = {temp:.0f} K, kT = {kT:.6f} eV")
levels = {}
for c in (1, 3, 5):
    ok = admissible(a - 1, b - 1, c)
    lam = theta[(a, b, c)] / theta[(a - 1, b - 1, c)] if ok else Fr(0)
    sdot = a * b * (Fr(1, 4) + lam / 2)
    levels[c] = J * float(sdot)
    lower = theta[(a - 1, b - 1, c)] if ok else "not admissible"
    print(f"c={c}: (m,n,p)={mnp(a,b,c)}, theta(3,2,c)={theta[(a,b,c)]}, theta(2,1,c)={lower}")
    print(f"c={c}: lambda={lam}, S_A.S_B={sdot}, Delta_c={delta[c]}, E = {levels[c]:.4f} eV")
spectrum = sorted(e for c, e in levels.items() for _ in range(int(abs(delta[c]))))
assert np.allclose(spectrum, np.linalg.eigvalsh(H), atol=1e-12)
weights = {c: float(abs(delta[c])) * np.exp(-levels[c] / kT) for c in levels}
Z = sum(weights.values())
boltz = expm(-H / kT)
assert abs(Z / np.trace(boltz) - 1) < 1e-10
meanE = sum(weights[c] * levels[c] for c in levels) / Z
assert abs(meanE - np.trace(H @ boltz) / np.trace(boltz)) < 1e-12
print("number of states =", len(spectrum))
for lo, hi in ((1, 3), (3, 5)):
    gap = levels[hi] - levels[lo]
    print(f"gap c={lo} to c={hi}: {gap:.4f} eV = {gap*cm:.1f} cm^-1")
for c in levels:
    print(f"c={c}: weight |Delta_c| exp(-E/kT) = {weights[c]:.4f}, "
          f"population = {weights[c]/Z:.4f}")
print(f"partition function Z = {Z:.4f}")
print(f"mean energy = {meanE:.6f} eV")
print("finished without a failed check")
```

Running it gives:

```
loop value d = -2 (all diagram values dimensionless)
n=1: diagrams 1, Delta_n = -2, Delta_(n-1)/Delta_n = -1/2
n=2: diagrams 2, Delta_n = 3, Delta_(n-1)/Delta_n = -2/3
n=3: diagrams 5, Delta_n = -4, Delta_(n-1)/Delta_n = -3/4
n=4: diagrams 14, Delta_n = 5, Delta_(n-1)/Delta_n = -4/5
n=5: diagrams 42, Delta_n = -6, Delta_(n-1)/Delta_n = -5/6
n=6: diagrams 132, Delta_n = 7, Delta_(n-1)/Delta_n = -6/7
f_2 coefficient of e1: 1/2
f_3 coefficients e1, e2, e1e2, e2e1: 2/3 2/3 1/3 1/3
theta(1, 1, 0), (m,n,p)=(1, 0, 0): -2
theta(1, 1, 2), (m,n,p)=(0, 1, 1): 3
theta(2, 2, 2), (m,n,p)=(1, 1, 1): -3
theta(4, 4, 4), (m,n,p)=(2, 2, 2): 35/12
theta(5, 4, 3), (m,n,p)=(3, 1, 2): 7/2
theta nets checked: planar 47 , tensor 99
example: a=3, b=2, J = 0.010 eV, T = 300 K, kT = 0.025852 eV
c=1: (m,n,p)=(2, 0, 1), theta(3,2,c)=-4, theta(2,1,c)=3
c=1: lambda=-4/3, S_A.S_B=-5/2, Delta_c=-2, E = -0.0250 eV
c=3: (m,n,p)=(1, 1, 2), theta(3,2,c)=10/3, theta(2,1,c)=-4
c=3: lambda=-5/6, S_A.S_B=-1, Delta_c=-4, E = -0.0100 eV
c=5: (m,n,p)=(0, 2, 3), theta(3,2,c)=-6, theta(2,1,c)=not admissible
c=5: lambda=0, S_A.S_B=3/2, Delta_c=-6, E = 0.0150 eV
number of states = 12
gap c=1 to c=3: 0.0150 eV = 121.0 cm^-1
gap c=3 to c=5: 0.0250 eV = 201.6 cm^-1
c=1: weight |Delta_c| exp(-E/kT) = 5.2603, population = 0.3626
c=3: weight |Delta_c| exp(-E/kT) = 5.8891, population = 0.4059
c=5: weight |Delta_c| exp(-E/kT) = 3.3586, population = 0.2315
partition function Z = 14.5081
mean energy = -0.009651 eV
finished without a failed check
```
